# The Nucleation Barrier of a Spherical Cap on a Flat Substrate

## Work of formation and the barrier of a cap

Let a condensed phase, called the nucleus, form on a flat, rigid and uniform substrate that is in contact with a supersaturated parent phase. The parent phase may be a vapour or a dilute gas of adatoms on the substrate. Its chemical potential exceeds that of the bulk condensed phase by $\Delta\mu>0$ per atom. The atomic volume in the nucleus is $\Omega$, so that the driving force per unit volume is

$$g=\frac{\Delta\mu}{\Omega}.$$

The free surface of the nucleus has energy $\gamma$ per unit area, the same for every orientation. The bare substrate has energy $\gamma_s$ per unit area, and the interface between nucleus and substrate has energy $\gamma_i$. All these quantities are taken to be independent of the size of the nucleus. The nucleus is incompressible and unstrained, and its contact line carries no energy of its own.

The parent phase is large enough to keep its chemical potential while the nucleus grows. Moving $V/\Omega$ atoms into a nucleus of volume $V$ then changes the free energy by $-(V/\Omega)\Delta\mu=-gV$. Creating the free surface, of area $A$, costs $\gamma A$. Over the base, of area $A_b$, an interface replaces the bare substrate, which costs $(\gamma_i-\gamma_s)A_b$. The work of formation is the sum

$$G=\gamma A-(\gamma_s-\gamma_i)A_b-gV .$$

The two substrate energies enter through their difference alone. If this difference lies between $-\gamma$ and $\gamma$, it can be expressed by an angle $a$,

$$\gamma_s-\gamma_i=\gamma\cos a,\qquad c\equiv\cos a .$$

This is Young's equation. Here it serves as the definition of $a$; that $a$ is also the angle at which the surface of the critical nucleus meets the substrate has to be shown. A difference greater than $\gamma$ means that covering the substrate with a thick film lowers the surface energy, so there is no finite contact angle. A difference below $-\gamma$ means that contact with the substrate costs more than two separate surfaces, so the nucleus detaches. The range treated is $0<a\le\pi$, with the end point $a=\pi$ understood as the limit of a sphere that touches the substrate at a point.

The result to be derived is

$$W=f(a)\,W_0,\qquad f(a)=\frac{(2+\cos a)(1-\cos a)^2}{4},\qquad W_0=\frac{16\pi\gamma^3}{3g^2},$$

where $W$ is the barrier on the substrate and $W_0$ is that of a free sphere in the interior of the parent phase. A gas of adatoms has no such interior; for it, $W_0$ refers to a sphere in a vapour of the same chemical potential. The comparison holds $\gamma$, $\Omega$ and $\Delta\mu$ fixed.

Consider first a cap cut from a sphere of radius $r$, with a contact angle $\theta$ that is still free. The angle is measured through the nucleus, between the substrate and the tangent to the free surface. The radius drawn to the contact line is perpendicular to that tangent, so it makes the same angle $\theta$ with the axis of the cap. The height $h$ and the base radius $b$ are therefore

$$h=r(1-\cos\theta),\qquad b=r\sin\theta .$$

The free surface consists of rings at polar angle $p$ from the apex. Each ring has circumference $2\pi r\sin p$ and width $r\,dp$, which gives

$$A=2\pi r^2\int_0^\theta \sin p\,dp=2\pi r^2(1-\cos\theta)=2\pi rh .$$

At a depth $t$ below the apex, the cross-section is a disc of squared radius $r^2-(r-t)^2=2rt-t^2$. The volume is

$$V=\pi\int_0^h(2rt-t^2)\,dt=\pi\left(rh^2-\frac{h^3}{3}\right).$$

These formulas hold also for $\theta>\pi/2$, where the cap is more than half a sphere and $h>r$.

It is convenient to describe the cap by $h$ and by the squared base radius $x=b^2$. Since the disc at depth $h$ is the base, $x=2rh-h^2$, or

$$2rh=x+h^2 .$$

Replacing $rh$ by $(x+h^2)/2$ in the area and in the volume gives

$$A=\pi(x+h^2),\qquad A_b=\pi x,$$

$$V=\pi h\left(\frac{x+h^2}{2}-\frac{h^2}{3}\right)=\frac{\pi h}{6}(3x+h^2).$$

The work of formation of a cap of any size and any angle is thus

$$G(x,h)=\pi\gamma\left[(1-c)x+h^2\right]-\frac{\pi g}{6}\left(3xh+h^3\right).$$

It is linear in $x$, which makes the critical nucleus easy to find. The derivative with respect to $x$ is

$$\frac{\partial G}{\partial x}=\pi\gamma(1-c)-\frac{\pi g h}{2},$$

and it vanishes at the height

$$h_*=\frac{2\gamma}{g}(1-c).$$

The derivative with respect to $h$ is

$$\frac{\partial G}{\partial h}=2\pi\gamma h-\frac{\pi g}{2}(x+h^2).$$

It vanishes when $x+h^2=4\gamma h/g$. But $x+h^2=2rh$, so the radius of the sphere is

$$r_*=\frac{2\gamma}{g}.$$

The height condition now reads $h_*=r_*(1-c)$. Comparison with $h=r(1-\cos\theta)$ gives $\cos\theta=c$, and hence $\theta=a$. The contact angle of the critical cap has come out of the stationarity conditions and was not put in.

Both conditions have a mechanical meaning. The first result, $g=2\gamma/r_*$, says that the driving force per volume equals the Laplace pressure of the curved surface. The second, $\gamma_s=\gamma_i+\gamma\cos\theta$, says that the forces on the contact line balance along the substrate. The substrate does not appear in the Laplace relation, so the radius of curvature is the same as that of a free critical sphere. A favourable substrate reduces the number of atoms in the critical nucleus by removing part of the sphere. It does not make the surface more strongly curved.

The second derivatives at the critical point are

$$G_{xx}=0,\qquad G_{xh}=-\frac{\pi g}{2},\qquad G_{hh}=2\pi\gamma-\pi g h_* .$$

The determinant is $G_{xx}G_{hh}-G_{xh}^2=-\pi^2g^2/4$. It is negative, so the two eigenvalues of the matrix of second derivatives have opposite signs. The critical cap is a saddle point: there is one direction in which $G$ falls to either side and one in which it rises.

To obtain the height of the saddle, put $\theta=a$ while leaving $r$ free. The volume becomes

$$V=\pi r^3(1-c)^2\left(1-\frac{1-c}{3}\right)=\frac{\pi r^3}{3}(1-c)^2(2+c)=\frac{4\pi r^3}{3}f .$$

The net surface energy, which will be called $E$, includes the gain or cost at the base. With $A=2\pi r^2(1-c)$ and $A_b=\pi r^2(1-c^2)$ it is

$$E=\gamma A-\gamma cA_b=\pi\gamma r^2\left[2(1-c)-c(1-c)(1+c)\right].$$

Taking out the common factor $1-c$ leaves $2-c-c^2$, which is $(2+c)(1-c)$. Therefore

$$E=\pi\gamma r^2(1-c)^2(2+c)=4\pi r^2\gamma f .$$

Volume and net surface energy are reduced by the same factor, and so is the whole work of formation:

$$G(r)=f\left(4\pi r^2\gamma-\frac{4\pi r^3}{3}g\right).$$

The bracket is the work of forming a free sphere of radius $r$. Its derivative, $8\pi r\gamma-4\pi r^2g$, vanishes at $r_*=2\gamma/g$. There the first term equals $16\pi\gamma^3/g^2$ and the second equals $32\pi\gamma^3/(3g^2)$, so that

$$W=f\left(\frac{16\pi\gamma^3}{g^2}-\frac{32\pi\gamma^3}{3g^2}\right)=f\,\frac{16\pi\gamma^3}{3g^2}=fW_0 .$$

The common factor has a reason apart from the algebra. Take any cap of angle $a$ and radius $r$, and choose the driving force $g=2\gamma/r$, for which this cap is critical. Then $dE=g\,dV$ for every small change within the family of caps, including a uniform dilation. Under dilation $E$ grows as $r^2$ and $V$ as $r^3$, so $dE=2E\,dr/r$ and $dV=3V\,dr/r$. It follows that $2E=3gV=6\gamma V/r$, or $E=3\gamma V/r$. A free sphere obeys the same relation. At equal radius, the ratio of surface energies must therefore equal the ratio of volumes.

The same relation fixes the share of each term at the top of the barrier. There $g=2\gamma/r_*$, so $E=3gV_*/2$ and

$$W=E-gV_*=\frac{gV_*}{2}=\frac{n_*\Delta\mu}{2},\qquad n_*=\frac{V_*}{\Omega},$$

where $V_*$ and $n_*$ are the volume and the number of atoms of the critical nucleus. At a given driving force, a barrier lowered by the substrate goes with a critical nucleus that has fewer atoms in the same proportion.

The factor can be expanded as

$$f=\frac{2-3c+c^3}{4}.$$

At $a=\pi$ it equals 1: the sphere touches the substrate at a point and gains nothing. At $a=\pi/2$ it equals $1/2$. In that case $\gamma_s=\gamma_i$, covering the substrate costs nothing, and the nucleus is half a sphere. Changing the sign of $c$ shows that $f(\pi-a)=1-f(a)$, as must be so, because caps with angles $a$ and $\pi-a$ together make up a full sphere. The slope is

$$\frac{df}{da}=\frac{3\sin a-3\cos^2 a\,\sin a}{4}=\frac{3}{4}\sin^3a .$$

It is positive between the end points, so better wetting lowers the barrier throughout the range. It is largest at $90^\circ$ and small near both ends. The values at $30^\circ$, $60^\circ$ and $120^\circ$ are 0.0129, 0.156 and 0.844.

For small angles $1-c\approx a^2/2$ and $2+c\approx3$, hence $f\approx3a^4/16$. The barrier of the model tends to zero, but the model loses its meaning before that limit is reached. The height $h_*=r_*(1-\cos a)$ has to be large compared with the size of an atom if the nucleus is to have a smooth surface and a bulk interior. When the angle is so small that a wide cap would be only about one atom high, a flat island of one atomic layer can be the better description.

The difference can be seen in the case $\gamma_s-\gamma_i=\gamma$, for which $f=0$. Let the island be a disc of radius $\rho$ and thickness $d$, and assume that the surface energies of thick phases still apply to its two faces. The energies of these faces then cancel against that of the covered substrate. What remains is the energy $\beta$ per unit length of the island's edge, which has no counterpart in the cap model:

$$G_{\rm disc}=2\pi\rho\beta-\pi\rho^2gd .$$

The derivative vanishes at $\rho=\beta/(gd)$, and the barrier is $\pi\beta^2/(gd)$. It is finite although the cap formula gives zero. The formula $W=fW_0$ belongs to the growth of three-dimensional islands on a substrate that is not fully wetted; it does not describe the filling of a layer by flat islands.
## Why the cap sets the barrier, and a worked example

The symbols carried over are these. The free surface has energy $\gamma$ per area, $g=\Delta\mu/\Omega$ is the driving force per volume, and $c=\cos a$ is fixed by $\gamma_s-\gamma_i=\gamma c$. The work of formation is $G=E-gV$, with the net surface energy $E=\gamma A-\gamma cA_b$. A cap of angle $a$ has $V=(4\pi/3)r^3f$ and $E=4\pi r^2\gamma f$, with $f=(2+c)(1-c)^2/4$. Its work of formation is highest at $r_*=2\gamma/g$, where it equals $W=fW_0$ with $W_0=16\pi\gamma^3/(3g^2)$.

So far the cap has been compared with other caps. A nucleus of another shape might pass over a lower barrier. It will now be shown that no convex nucleus does so. The proof compares an arbitrary convex body $K$ of volume $V$, resting on the substrate plane $z=0$, with a reference body $B$. The body $B$ is the cap of angle $a$ cut from a sphere of unit radius:

$$X^2+Y^2+(Z+c)^2\le1,\qquad Z\ge0 .$$

Lengths in $B$ are pure numbers, and its volume is $|B|=4\pi f/3$.

Let $\mathbf n$ be the outward normal of $K$. The integral of $n_z$ over a closed surface is zero, because it is the flux of a constant vector. The base has $n_z=-1$ and contributes $-A_b$, so the integral of $n_z$ over the free surface equals $A_b$. The net surface energy can therefore be written as an integral over the free surface alone,

$$E=\gamma\int_{\rm free}(1-c\,n_z)\,dA .$$

Next, map $K$ onto $B$ by a function $\mathbf T=(T_1,T_2,T_3)$ constructed one coordinate at a time. Choose $T_1(x)$ so that the fraction of the volume of $K$ lying below $x$ equals the fraction of the volume of $B$ lying below $T_1$. Within each slice, choose $T_2(x,y)$ so that the corresponding fractions of the slice areas agree. On each vertical segment, choose $T_3(x,y,z)$ so that the fractions of the length agree. Here $x$ is again a coordinate, no longer the squared base radius.

Let $S_K$ and $S_B$ be the areas of corresponding slices, and $\ell_K$ and $\ell_B$ the lengths of corresponding vertical segments. Differentiating the three conditions gives

$$\frac{\partial T_1}{\partial x}=\frac{|B|\,S_K}{V S_B},\qquad \frac{\partial T_2}{\partial y}=\frac{S_B\,\ell_K}{S_K\,\ell_B},\qquad \frac{\partial T_3}{\partial z}=\frac{\ell_B}{\ell_K}.$$

All three are positive, and their product is $|B|/V$. Their sum is the divergence of $\mathbf T$. The arithmetic mean of three positive numbers is at least their geometric mean, so

$$\nabla\cdot\mathbf T\ge3\left(\frac{|B|}{V}\right)^{1/3},\qquad \int_K\nabla\cdot\mathbf T\,dV\ge3|B|^{1/3}V^{2/3}.$$

The same integral is the flux of $\mathbf T$ through the surface of $K$. Every point of $B$ has the form $\mathbf T=\mathbf u-c\,\mathbf e_z$ with $|\mathbf u|\le1$, where $\mathbf e_z$ is the upward unit vector. On the free surface this gives $\mathbf T\cdot\mathbf n=\mathbf u\cdot\mathbf n-c\,n_z\le1-c\,n_z$. On the base $\mathbf T\cdot\mathbf n=-T_3\le0$. The flux is therefore at most $E/\gamma$, and

$$E\ge3\gamma|B|^{1/3}V^{2/3}.$$

The derivatives of $\mathbf T$ may diverge at the boundary of $K$. To avoid this, the argument is applied to a slightly smaller copy of $K$ inside $K$, which is then enlarged to full size. The normals of the copy are those of $K$, and the bounds on $\mathbf T\cdot\mathbf n$ hold because $\mathbf T$ still lies in $B$. Each diagonal derivative is integrated along its own axis, so no other derivatives are needed.

A cap of angle $a$ and radius $r$ has $V=r^3|B|$ and $E=3\gamma r^2|B|$, which satisfies the relation with the equality sign. At every volume it thus has the lowest surface energy among convex nuclei, and

$$G\ge3\gamma|B|^{1/3}V^{2/3}-gV .$$

The right-hand side is greatest where $2\gamma|B|^{1/3}V^{-1/3}=g$, that is, at $V_*=8\gamma^3|B|/g^3$. Its value there is

$$\frac{12\gamma^3|B|}{g^2}-\frac{8\gamma^3|B|}{g^2}=\frac{4\gamma^3|B|}{g^2}=W .$$

A nucleus that grows continuously from nothing to a large size must pass through the volume $V_*$. If it stays convex, its work of formation at that moment is at least $W$. Growth through caps of angle $a$ never requires more than $W$. This is the sense in which the saddle is the barrier. The formula also shows what the factor $f$ is: the barrier is proportional to $|B|$, so $f$ is the fraction of the sphere's volume that remains above the substrate.

Other shapes can be compared with the cap when each is free to choose its size. If a shape has surface energy $E$ and volume $V$ at unit scale, then at scale $s$ its work of formation is $Es^2-gVs^3$. This is greatest at $s=2E/(3gV)$, with the value

$$W_{\rm shape}=\frac{4E^3}{9g^2V^2}-\frac{8E^3}{27g^2V^2}=\frac{4E^3}{27g^2V^2}.$$

For an upright cylinder of unit radius and height $\eta$, $E=\pi\gamma(1-c+2\eta)$ and $V=\pi\eta$. Minimizing $E^3/V^2$ requires $6/(1-c+2\eta)=2/\eta$, hence $\eta=1-c$. The surface energy is then $3\pi\gamma(1-c)$, and the barrier is $4\pi\gamma^3(1-c)/g^2$. This will be set beside the cap in the example.

The example takes liquid gallium droplets on a GaAs surface. In droplet epitaxy, gallium is deposited without a supply of arsenic, collects into droplets, and is later turned into GaAs by arsenic. Rough typical inputs are $\gamma=4.4$ eV/nm², $\Omega=0.020$ nm³, $a=60^\circ$ and a temperature of 500 K, at which $kT=0.0431$ eV. The driving force $\Delta\mu=0.20$ eV is chosen, not measured. If the adatoms behave as an ideal gas, it corresponds to a density $\exp(\Delta\mu/kT)\approx104$ times that in equilibrium with bulk liquid.

The driving force per volume and the critical radius are

$$g=\frac{0.20}{0.020}=10\ \text{eV/nm}^3,\qquad r_*=\frac{2\times4.4}{10}=0.88\ \text{nm}.$$

The barrier of the free sphere is

$$W_0=\frac{16\pi(4.4)^3}{3\times10^2}=14.27\ \text{eV}.$$

With $c=1/2$ the factor is $f=2.5\times0.25/4=0.156$, and the cap barrier is

$$W=0.15625\times14.27=2.23\ \text{eV}=51.8\,kT .$$

The critical cap is $0.88\times0.5=0.44$ nm high, and its base radius is $0.88\sin60^\circ=0.76$ nm. It holds about 22 atoms, against 143 in the critical sphere. The best cylinder would need $2\pi(4.4)^3/10^2=5.35$ eV, more than twice the barrier of the cap.

The Boltzmann factor $\exp(-W/kT)$ is $10^{-22.5}$ for the cap and $10^{-143.9}$ for the sphere. The ratio of barriers is 0.156, but the ratio of these factors is enormous because the barriers stand in an exponent. To convert the first factor into a rough rate, assume one attempt per site at $10^{13}$ per second. There are $\Omega^{-2/3}=1.36\times10^{15}$ sites per cm². The product is about $5\times10^5$ nuclei per cm² and second. This is a scale and not a predicted rate, since the density of adatoms and the kinetics near the top of the barrier have been left out.

The number depends strongly on the contact angle. From the slope of $f$,

$$\frac{dW}{da}=\frac34W_0\sin^3a,$$

and a change of $5^\circ$, or 0.087 rad, shifts the barrier by about 0.6 eV. The full formula gives 1.67 eV at $55^\circ$ and 2.88 eV at $65^\circ$, with the other inputs held fixed.

The surface energy of so small a droplet need not equal that of a flat surface. Let it be $\gamma(1-2\delta/r)$ with a length $\delta$, while $\gamma_s-\gamma_i$ keeps its value. The free area is $2\pi rh$, so the work of formation acquires the term

$$-\frac{2\delta\gamma}{r}\,2\pi rh=-4\pi\gamma\delta h .$$

This term does not contain the base radius. The condition that fixed $h_*$ is therefore unchanged, and at $h=h_*$ the rest of $G$ does not depend on the base radius either. Within the family of caps the barrier shifts by exactly $-4\pi\gamma\delta h_*$. For a trial length of 0.02 nm this is $-4\pi\times4.4\times0.02\times0.44=-0.49$ eV, or about $11\,kT$. A negative $\delta$ would raise the barrier by the same amount.

This correction in general also changes the ratio of the barriers. For the free sphere the shift is $-8\pi\gamma\delta r_*$ to first order in $\delta$, so the two shifts have the ratio $h_*/(2r_*)=(1-c)/2$. At $60^\circ$ that is 0.25 and not 0.156. In the range treated, $(1-c)/2$ equals $f$ only at $90^\circ$ and $180^\circ$, where the ratio of barriers is unchanged to first order. The factor $f$ is thus a result for a surface energy that does not depend on curvature.

A line tension $\tau$ adds $2\pi b\tau$, where $b$ is the base radius. For a trial value of 0.06 eV/nm the first-order shift is $2\pi\times0.762\times0.06\approx0.29$ eV. Solving the two stationarity conditions numerically by Newton's method with this term included also gives 0.29 eV. The free sphere has no contact line and no such shift.

The Laplace pressure in the droplet compresses the liquid. With a constant bulk modulus $M$, the atomic volume at pressure $P$ is $\Omega e^{-P/M}$, and equality of the chemical potentials requires

$$\Delta\mu=\int_0^P\Omega e^{-p/M}\,dp=\Omega M\left(1-e^{-P/M}\right).$$

To first order $P\approx g(1+g/2M)$. The critical nucleus is in mechanical equilibrium at this pressure, so $P$ takes the place of $g$ in $W$, which falls by the fraction $g/M$. For a rough modulus of 300 eV/nm³ this is 3 percent, or 0.07 eV. The pull of the free surface at the contact line also deforms the substrate elastically. A rough scale for the displacement is the length $\gamma/Y$ formed from the surface energy and the Young modulus $Y$ of the substrate; this is an estimate from dimensions, not a solution of the elastic problem. With a rough $Y=500$ eV/nm³ the length is 0.009 nm, small beside the base radius. The energy involved is not negligible against $kT$. Take an isotropic half-space with Poisson ratio 0.31, pressed by the Laplace pressure over the base and pulled up along a contact line smeared over 0.05 to 0.2 nm. Linear elasticity then lowers the barrier by roughly 0.1 to 0.05 eV, comparable to the compression shift.

The surface energy, the atomic volume and the two moduli are of the right rough size for gallium and GaAs. The contact angle and the driving force are assumptions of the example, and the critical nucleus lies at the edge of the model. Its height of 0.44 nm is less than twice the atomic size $\Omega^{1/3}=0.27$ nm, so a smooth surface with a bulk energy is a crude description. The shifts found above suggest an uncertainty of at least half an electronvolt in the barrier, which changes the rate scale by five powers of ten. The trial values of $\delta$ and $\tau$ were small ones. A length $\delta=0.1$ nm shifts the barrier by $-2.4$ eV, and a line tension of 0.6 eV/nm, half of $\gamma\Omega^{1/3}$, shifts it by $+3.0$ eV, so these corrections can be as large as the barrier itself. The chosen driving force matters as much: $\Delta\mu=0.18$ and 0.22 eV give barriers of 2.75 and 1.84 eV, and rate scales of about 2 and $4\times10^9$ per cm² and second. Real surfaces also have steps and defects, at which nuclei can form more easily, and liquid gallium can dissolve some of the substrate. These effects have not been sized here.

For a solid nucleus two further conditions matter. If coherence with the substrate stores a uniform elastic energy $w$ per volume that the free sphere does not have, the cap is driven by $g-w$. For $w<g$ the ratio of barriers becomes $f\,g^2/(g-w)^2$, which can exceed 1 even on a substrate that is well wetted. If the surface energy depends on orientation, the shape of lowest energy is in general no longer a spherical cap, and $f(a)$ with the angle defined here cannot be relied on.
